# Linear Frequency Sweeps: Landau-Zener Inversion and the Quadratic Phase: test program

```python
# Linear frequency sweep through a spin-1/2 resonance, without relaxation.
# Results under test:
#   non-inverted probability      P = exp(-pi*w1^2/(2R))
#   refocused transverse part     M+ -> c * conj(M+),  |c| = 1 - P
#   arg c(W) - arg c(0) = -W^2/R - (w1^2/(2R)) * log(1 - (2W/(R*T))^2)
# Symbols: w1 rf amplitude (rad/s), R sweep rate (rad/s^2), W offset (rad/s),
#          T pulse duration (s), rf phase R*t^2/2 for -T/2 < t < T/2.
# Bloch equations dM/dt = omega x M are integrated as products of rotations.
import numpy as np
from scipy.integrate import solve_ivp

TWO_PI = 2 * np.pi
T = 2.0e-3
width_hz = 200.0e3
R = TWO_PI * width_hz / T
f1_main = 8.0e3
ramp_time = 0.2e-3


def landau_zener(f1_hz):
    return np.exp(-np.pi * (TWO_PI * f1_hz) ** 2 / (2 * R))


def bloch_matrices(offset_hz, f1_hz, ramp, steps, blocks=1):
    """Time-ordered 3x3 rotations of the pulse, merged into equal blocks."""
    dt = T / steps
    t = -T / 2 + (np.arange(steps) + 0.5) * dt
    amplitude = np.full(steps, TWO_PI * f1_hz)
    if ramp > 0:
        to_edge = np.minimum(t + T / 2, T / 2 - t)
        rise = np.sin(np.pi * np.minimum(to_edge / ramp, 1.0) / 2) ** 2
        amplitude = amplitude * rise
    phase = R * t ** 2 / 2
    wx, wy = amplitude * np.cos(phase), amplitude * np.sin(phase)
    wz = TWO_PI * offset_hz
    size = np.sqrt(wx ** 2 + wy ** 2 + wz ** 2)
    x, y, z = wx / size, wy / size, wz / size
    c, s = np.cos(size * dt), np.sin(size * dt)
    v = 1 - c
    m = np.empty((steps, 3, 3))
    m[:, 0, 0] = c + v * x * x
    m[:, 0, 1] = v * x * y - s * z
    m[:, 0, 2] = v * x * z + s * y
    m[:, 1, 0] = v * x * y + s * z
    m[:, 1, 1] = c + v * y * y
    m[:, 1, 2] = v * y * z - s * x
    m[:, 2, 0] = v * x * z - s * y
    m[:, 2, 1] = v * y * z + s * x
    m[:, 2, 2] = c + v * z * z
    while len(m) > blocks:
        m = m[1::2] @ m[0::2]
    return m


def transverse_coefficients(m):
    """Return (p, c) in M+ -> p*M+ + c*conj(M+)."""
    from_x = m[0, 0] + 1j * m[1, 0]
    from_y = m[0, 1] + 1j * m[1, 1]
    return (from_x - 1j * from_y) / 2, (from_x + 1j * from_y) / 2


# Contour-integral solution of the two-level equations, in units with R = 1
nu = 0.3
w1_unit = 2 * np.sqrt(nu)


def contour_state(tau):
    u = np.arange(-16, 16, 0.005)
    direction = np.exp(1j * np.pi / 4)
    k = 1j + direction * u
    log_k = np.log(k / 1j) + 1j * np.pi / 2   # cut on negative imaginary axis
    kernel = np.exp(-1j * nu * log_k + 1j * k ** 2 / 2 + 1j * k * tau)
    a = np.sum(kernel / k) * direction * 0.005
    a_dot = 1j * np.sum(kernel) * direction * 0.005
    return np.array([a, 2j / w1_unit * np.exp(1j * tau ** 2 / 2) * a_dot])


def two_level(tau, state):
    rot = np.exp(-1j * tau ** 2 / 2)
    return [-0.5j * w1_unit * rot * state[1],
            -0.5j * w1_unit * np.conj(rot) * state[0]]


start, end = contour_state(-5.0), contour_state(5.0)
run = solve_ivp(two_level, (-5.0, 5.0), start, method="DOP853",
                rtol=1e-10, atol=1e-11)
contour_error = np.linalg.norm(run.y[:, -1] - end) / np.linalg.norm(end)
assert contour_error < 1e-6
late_norm = TWO_PI * np.exp(TWO_PI * nu) / nu   # |B|^2 from the late saddle
for state in (start, end):
    assert abs(np.sum(np.abs(state) ** 2) / late_norm - 1) < 1e-6

w1 = TWO_PI * f1_main
P_main = landau_zener(f1_main)
print(f"Pulse duration: {T*1e3:.1f} ms; sweep width: {width_hz/1e3:.0f} kHz")
print(f"Sweep rate R: {R:.4e} rad/s^2")
print(f"Main rf amplitude: {f1_main/1e3:.1f} kHz = {w1:.1f} rad/s")
print(f"Ratio w1^2/R: {w1**2/R:.4f} (dimensionless)")
print(f"Exponent pi*w1^2/(2R): {np.pi*w1**2/(2*R):.4f} (dimensionless)")
print(f"Formula P: {P_main:.6f}; final Mz/M0: {2*P_main-1:.6f}")
f1_one_percent = np.sqrt(2 * R * np.log(100) / np.pi) / TWO_PI
print(f"Rf amplitude for P = 0.01: {f1_one_percent/1e3:.3f} kHz")
print(f"Contour solution vs integration, relative error: {contour_error:.1e}")

# Inversion law at zero offset, with smooth pulse ends
print(f"Smooth ends: sin^2 ramps of {ramp_time*1e3:.1f} ms at each end")
for f1 in (2e3, 4e3, 6e3, 8e3):
    m = bloch_matrices(0.0, f1, ramp_time, 2 ** 16)[0]
    P_num = (1 + m[2, 2]) / 2
    P_formula = landau_zener(f1)
    assert abs(P_num / P_formula - 1) < 0.01
    print(f"rf {f1/1e3:.0f} kHz: P Bloch {P_num:.6f}, formula {P_formula:.6f}")

# Time at which Mz passes zero: the same delay after W/R for each offset
delays = []
for offset in (-50e3, 0.0, 50e3):
    blocks = bloch_matrices(offset, f1_main, ramp_time, 2 ** 16, 1024)
    vector = np.array([0.0, 0.0, 1.0])
    mz = [1.0]
    for block in blocks:
        vector = block @ vector
        mz.append(vector[2])
    mz = np.array(mz)
    j = np.flatnonzero(mz < 0)[0]
    crossing = -T / 2 + (j - 1 + mz[j-1] / (mz[j-1] - mz[j])) * T / 1024
    resonance = TWO_PI * offset / R
    delays.append(crossing - resonance)
    print(f"Offset {offset/1e3:.0f} kHz: resonance {resonance*1e3:.4f} ms, "
          f"Mz = 0 at {crossing*1e3:.4f} ms")
assert max(delays) - min(delays) < 1e-6
print(f"Spread of delays after resonance: {(max(delays)-min(delays))*1e6:.3f} us")

# Offset scan with abrupt ends: refocusing phase and non-inverted probability
offsets = np.arange(0, 50001, 250.0)


def scan(f1):
    coefficients, probabilities = [], []
    for offset in offsets:
        m = bloch_matrices(offset, f1, 0.0, 2 ** 14)[0]
        coefficients.append(transverse_coefficients(m)[1])
        probabilities.append((1 + m[2, 2]) / 2)
    phase = np.unwrap(np.angle(coefficients))
    return phase - phase[0], np.array(probabilities)


W = TWO_PI * offsets
parabola = -W ** 2 / R
log_shape = -np.log(1 - (2 * W / (R * T)) ** 2) / (2 * R)
phase_main, P_abrupt = scan(f1_main)
log_main = w1 ** 2 * log_shape
phase_error = np.max(np.abs(phase_main - parabola - log_main))
assert phase_error < 0.03          # finite-edge terms are of order 0.02 rad
assert abs(phase_main[-1] - parabola[-1]) > 0.3   # the log term is needed
print("Phase relative to zero offset, abrupt ends, 8 kHz rf (rad):")
for offset in (10e3, 25e3, 50e3):
    i = int(round(offset / 250))
    print(f"{offset/1e3:.0f} kHz: parabola {parabola[i]:.3f}, "
          f"log {log_main[i]:.3f}, sum {parabola[i]+log_main[i]:.3f}, "
          f"Bloch {phase_main[i]:.3f}")
print(f"Largest phase error of the sum, 0 to 50 kHz: {phase_error:.4f} rad")
print(f"Echo-time shift without the log term, 2W/R, at 50 kHz: {2*W[-1]/R*1e3:.3f} ms")

# Incomplete inversion leaves the same parabola in the refocused part
f1_weak = 3.0e3
phase_weak, _ = scan(f1_weak)
sum_weak = parabola + (TWO_PI * f1_weak) ** 2 * log_shape
weak_error = np.max(np.abs(phase_weak - sum_weak))
assert weak_error < 0.2            # larger edge ripples at incomplete inversion
print(f"3 kHz rf: P formula {landau_zener(f1_weak):.4f}, "
      f"phase at 50 kHz: Bloch {phase_weak[-1]:.3f}, sum {sum_weak[-1]:.3f} rad")
print(f"3 kHz rf: largest phase error {weak_error:.4f} rad")

# Abrupt ends cause ripples in P; smooth ends remove them
inner = offsets <= 40e3
P_smooth = np.array([(1 + bloch_matrices(f, f1_main, ramp_time,
                                         2 ** 14)[0][2, 2]) / 2
                     for f in offsets[inner][::4]])
assert np.max(np.abs(P_smooth / P_main - 1)) < 0.05
assert np.max(P_abrupt[inner]) > 3 * P_main
print("Non-inverted probability at sampled offsets, 0 to 40 kHz, 8 kHz rf:")
print(f"abrupt ends: {P_abrupt[inner].min():.6f} to {P_abrupt[inner].max():.6f}")
print(f"smooth ends: {P_smooth.min():.6f} to {P_smooth.max():.6f}")

# Refocused fraction, and removal of the phase by a second identical pulse
for f1 in (f1_weak, f1_main):
    m = bloch_matrices(25e3, f1, ramp_time, 2 ** 16)[0]
    fraction = abs(transverse_coefficients(m)[1])
    assert abs(fraction - (1 - landau_zener(f1))) < 0.003
    print(f"rf {f1/1e3:.0f} kHz, offset 25 kHz: |c| Bloch {fraction:.5f}, "
          f"1-P {1-landau_zener(f1):.5f}")
for offset in (25e3, 50e3):
    m = bloch_matrices(offset, f1_main, ramp_time, 2 ** 16)[0]
    kept = transverse_coefficients(m @ m)[0]
    assert abs(np.angle(kept)) < 0.02 and abs(kept) > 0.98
    print(f"Two pulses, {offset/1e3:.0f} kHz: kept fraction {abs(kept):.5f}, "
          f"phase {np.angle(kept):.5f} rad")

print("success")
```

It prints:

```
Pulse duration: 2.0 ms; sweep width: 200 kHz
Sweep rate R: 6.2832e+08 rad/s^2
Main rf amplitude: 8.0 kHz = 50265.5 rad/s
Ratio w1^2/R: 4.0212 (dimensionless)
Exponent pi*w1^2/(2R): 6.3165 (dimensionless)
Formula P: 0.001806; final Mz/M0: -0.996388
Rf amplitude for P = 0.01: 6.831 kHz
Contour solution vs integration, relative error: 3.0e-11
Smooth ends: sin^2 ramps of 0.2 ms at each end
rf 2 kHz: P Bloch 0.673819, formula 0.673825
rf 4 kHz: P Bloch 0.206176, formula 0.206153
rf 6 kHz: P Bloch 0.028641, formula 0.028637
rf 8 kHz: P Bloch 0.001802, formula 0.001806
Offset -50 kHz: resonance -0.5000 ms, Mz = 0 at -0.4969 ms
Offset 0 kHz: resonance 0.0000 ms, Mz = 0 at 0.0031 ms
Offset 50 kHz: resonance 0.5000 ms, Mz = 0 at 0.5031 ms
Spread of delays after resonance: 0.042 us
Phase relative to zero offset, abrupt ends, 8 kHz rf (rad):
10 kHz: parabola -6.283, log 0.020, sum -6.263, Bloch -6.250
25 kHz: parabola -39.270, log 0.130, sum -39.140, Bloch -39.136
50 kHz: parabola -157.080, log 0.578, sum -156.501, Bloch -156.499
Largest phase error of the sum, 0 to 50 kHz: 0.0167 rad
Echo-time shift without the log term, 2W/R, at 50 kHz: 1.000 ms
3 kHz rf: P formula 0.4114, phase at 50 kHz: Bloch -156.883, sum -156.998 rad
3 kHz rf: largest phase error 0.1150 rad
Non-inverted probability at sampled offsets, 0 to 40 kHz, 8 kHz rf:
abrupt ends: 0.000003 to 0.016245
smooth ends: 0.001790 to 0.001820
rf 3 kHz, offset 25 kHz: |c| Bloch 0.58860, 1-P 0.58863
rf 8 kHz, offset 25 kHz: |c| Bloch 0.99820, 1-P 0.99819
Two pulses, 25 kHz: kept fraction 0.99503, phase -0.00334 rad
Two pulses, 50 kHz: kept fraction 0.99945, phase -0.00192 rad
success
```
